Dear colleague,

The explicitly correlated (F12) second-order energy of H₂ separates into a conventional part and a geminal part if one assumes the extended Brillouin condition, EBC for short. This condition says that the virtual orbitals of a finite basis are eigenfunctions of the Fock operator in the space of all functions. I will show you the line of the derivation at which it is used, prove that it fails in cc-pVDZ, and derive the terms that appear when it is dropped. I then evaluate these terms for a model of H₂ in a reduced double-zeta basis and convert them into a shift of the dissociation energy.

Conventions

I use atomic units (bohr and hartree), the nonrelativistic Hamiltonian, two protons fixed at a distance R, and real orbitals. The electrons form a singlet, so the spatial pair function is symmetric under their exchange. A restricted Hartree–Fock calculation in a finite orbital basis gives one occupied orbital φ, of energy ε, and virtual orbitals a, b, of energies ε_a, ε_b. The labels x, y run over a complete orthonormal set in the complement, the space of all functions orthogonal to the orbital basis. The labels μ, ν stand for orbitals of any of these three kinds. Each label in a sum runs independently over its whole range.

The Fock operator is

F = −½∇² + v + 2J − K,   (1)

where v is the attraction to the two protons, J is the Coulomb potential of the density φ², and the exchange operator acts as (Ka)(r) = φ(r) ∫ a(r′)φ(r′)/|r − r′| d³r′. In such three-dimensional integrals r and r′ are position vectors. With F_μν = ⟨μ|F|ν⟩, the canonical orbitals obey F_ab = ε_a δ_ab and F_φa = 0, the latter being the ordinary Brillouin condition. These equations concern the block of F inside the basis. The EBC is the additional statement

F_ax = 0 for every a and x.   (2)

As correlation factor I take f(r₁₂) = −exp(−γr₁₂)/γ, with γ > 0, which has unit slope where the distance r₁₂ between the electrons vanishes. The two-electron integrals are written

g_μν = ⟨μν|1/r₁₂|φφ⟩,   f_μν = ⟨μν|f|φφ⟩.

A capital F thus denotes a Fock matrix element and a small f an integral over the correlation factor.

The pair energy

The first-order pair function consists of conventional double excitations with amplitudes T_ab and one geminal with amplitude t:

u = Σ_ab T_ab |ab⟩ + t Qf|φφ⟩,
Q = (1 − O₁)(1 − O₂) − P₁P₂.   (3)

Here O projects on φ, P projects on the virtual orbitals, and the subscript names the electron. The projector Q keeps the products |ax⟩, |xa⟩ and |xy⟩ and removes all others. The geminal is therefore orthogonal to every conventional double, and neither part of u has an electron in φ.

The second-order pair energy is the minimum of the Hylleraas functional

E[u] = ⟨u|F₁ + F₂ − 2ε|u⟩ + 2⟨u|1/r₁₂|φφ⟩.   (4)

I assume that F₁ + F₂ − 2ε is positive on functions with no electron in φ, so that the minimum exists. Single excitations into the complement are not part of this pair energy. Inserting (3) in (4) gives

E = Σ_ab (D_ab T_ab² + 2g_ab T_ab) + t²B + 2tV + 2t Σ_ab C_ab T_ab,   (5)

with

D_ab = ε_a + ε_b − 2ε,
V = ⟨φφ|(1/r₁₂) Qf|φφ⟩,
B = ⟨φφ|fQ (F₁ + F₂ − 2ε) Qf|φφ⟩,
C_ab = ⟨ab|(F₁ + F₂) Qf|φφ⟩.

The constant 2ε has dropped out of C_ab because Q|ab⟩ = 0. The last term of (5) is the one place where the two kinds of amplitude meet. Their functions are orthogonal, but the Fock operator can still connect them.

Where the assumption enters

Expand the action of F on a virtual orbital in the complete set. The component along φ vanishes by the ordinary Brillouin condition, and the virtual block is diagonal, so

Fa = ε_a a + ρ_a,   ρ_a = Σ_x F_xa x.   (6)

The residual ρ_a is the part of Fa that lies outside the basis. Letting F₁ + F₂ act to the left in C_ab produces (ε_a + ε_b)⟨ab| + ⟨ρ_a b| + ⟨a ρ_b|. The projector Q annihilates the first term. It leaves the other two unchanged, since each has one electron in a virtual orbital and one in the complement. Hence

C_ab = Σ_x (F_ax f_xb + F_bx f_ax).   (7)

This is the line at which the EBC is used. If (2) holds, every C_ab vanishes and (5) falls into two independent problems. The conventional amplitudes become T_ab = −g_ab/D_ab, and the energy is

E_EBC(t) = E_c + 2tV + t²B,   E_c = −Σ_ab g_ab²/D_ab,   (8)

where E_c is the conventional second-order Møller–Plesset correlation energy in the orbital basis.

The elements F_ax also occur inside B, because F connects |ay⟩ with |xy⟩ and both lie in the range of Q. Counting two electrons and two directions of the transition, this part of B is 4 Σ_axy F_ax f_xy f_ay. Throughout this letter B keeps its full definition, including that part, on both sides of each comparison. The correction I derive is thus the error made by using the EBC to discard C.

The sum over the complement in (7) can be carried out by closure. Define

w_b(r) = φ(r) ∫ b(r′)φ(r′) f(|r − r′|) d³r′.

Then f_xb = ⟨x|w_b⟩, and (6) turns (7) into

C_ab = ⟨w_b|F − ε_a|a⟩ + ⟨w_a|F − ε_b|b⟩.   (9)

The coupling is a sum of two overlaps, each between the residual of one virtual orbital and the function w of the other.

Why the condition fails in cc-pVDZ

Every cc-pVDZ orbital is a finite sum of Gaussians times polynomials and is therefore analytic. Suppose that Fa = ε_a a for such an orbital. Near one proton, at a distance r_A from it, the kinetic, Coulomb and exchange terms and the attraction to the other proton are all smooth. The remaining term, −a/r_A, would then have to be smooth too. Take the lowest nonvanishing order of the Taylor series of a about that proton, which is a homogeneous polynomial in the Cartesian coordinates. Its quotient by r_A would have to be a polynomial, and r_A would be a ratio of polynomials, which it is not. So ρ_a differs from zero for every virtual orbital, and (2) is false in this basis.

Symmetry limits the number of couplings that result. The cc-pVDZ basis gives each hydrogen atom two s functions and one p shell. The ten functions of H₂ combine into three σ_g orbitals, three σ_u orbitals, a π_u pair and a π_g pair, and one σ_g orbital is occupied. Since φ, F and f are invariant under the symmetry operations of the molecule, g_ab and C_ab vanish unless a and b belong to the same species and the same component of it. By (7), C_ab is symmetric in a and b. This leaves eleven distinct couplings: three from σ_g, six from σ_u, and one from each π pair.

The correction

Keep C in (5) and complete the square in each conventional amplitude. The terms containing T_ab are

D_ab T_ab² + 2(g_ab + tC_ab)T_ab,

and they are smallest at

T_ab = −(g_ab + tC_ab)/D_ab,   (10)

where they equal −(g_ab + tC_ab)²/D_ab. The geminal thus changes the source that drives each double excitation from g_ab to g_ab + tC_ab. Multiplying out and sorting by powers of t gives

E(t) = E_c + 2t(V + δV) + t²(B + δB),   (11)

δV = −Σ_ab C_ab g_ab/D_ab,   δB = −Σ_ab C_ab²/D_ab.   (12)

The energy has the same form as (8), with V and B replaced by shifted values.

The same steps apply to a functional of the form (4) for a pair ij of occupied orbitals with several geminals Qf|kl⟩, where k and l are occupied and O projects on all occupied orbitals. Each geminal has its own coupling C_ab^kl, given by (7) with |kl⟩ in place of |φφ⟩ in the integrals over f. With g_ab = ⟨ab|1/r₁₂|ij⟩ and D_ab = ε_a + ε_b − ε_i − ε_j, completing the square gives

V^kl → V^kl − Σ_ab C_ab^kl g_ab/D_ab,
B^(kl,mn) → B^(kl,mn) − Σ_ab C_ab^kl C_ab^mn/D_ab.

For H₂ all the occupied labels denote φ, and these expressions reduce to (12).

At a fixed geminal amplitude, the difference between (11) and (8) is

ΔE = 2t δV + t² δB.   (13)

No expansion has been made in (13). Its first term is the first correction, linear in C. It equals the last term of (5) evaluated with the uncoupled amplitudes −g_ab/D_ab, and its sign depends on the signs of the products C_ab g_ab. The second term is the gain from letting those amplitudes relax to (10), and it cannot be positive because every D_ab is positive. The Cauchy–Schwarz inequality applied to (12) ties the two together: δV² ≤ |E_c| |δB|.

One way to fix t is Kato's cusp condition. For a singlet it requires, at first order, that the spherical average of u have the slope φφ/2 in r₁₂ where the electrons meet. The orbital products are smooth there, as are the terms that Q subtracts from f|φφ⟩. Since f has unit slope, the condition gives t = ½, and

ΔE = δV + δB/4.   (14)

The other way is to minimise over t. Under the EBC the best amplitude is t₀ = −V/B and the geminal energy is −V²/B. With the coupling, the geminal energy is −(V + δV)²/(B + δB). Because δB is quadratic in C, expansion to first order in C gives

−(V²/B)(1 + 2δV/V).   (15)

The change is 2t₀δV, which is the linear term of (13) at the uncoupled amplitude. The fractional change, 2δV/V, can be found without computing B.

A model of H₂

For the numbers I take one 2s1p set, the shell pattern that cc-pVDZ gives to each atom, and place it at the midpoint of the bond. This model has virtual orbitals of species σ_g, σ_u and π_u, and it lets us include the whole complement through (9). Its parameters are an assumed distance R = 1.4 bohr and an assumed geminal exponent γ = 1 per bohr. The results belong to this five-function model and are not values for the ten-function cc-pVDZ basis.

With r now the distance from the midpoint, the occupied orbital is

φ = (2α/π)^(3/4) exp(−αr²).

Each virtual orbital has the form a = φ A_a(r) Y_a. For the second s function, Y_s = 1 and A_s = (3 − 4αr²)/√6. For a p function, Y_p = √3 cos θ, with θ measured from its own axis, and A_p = 2r√(α/3). One p function, pσ, points along the bond, and two, pπ, point across it. These five functions are orthonormal.

The Hartree–Fock energy of the doubly occupied φ is the sum of the kinetic energy, the nuclear attraction, the electron repulsion and the proton repulsion:

E_HF = 3α − (8/R) erf(R√(α/2)) + 2√(α/π) + 1/R.   (16)

I choose α to make it stationary, which gives α = 0.335 per square bohr. The derivative ∂φ/∂α is √6/(4α) times the second s function, so dE_HF/dα = (√6/α)F_sφ, and stationarity gives F_sφ = 0. The elements between φ and the p functions vanish by parity. The four virtual orbitals all differ in symmetry, so their block of F is diagonal. The model therefore meets the premises of (6), and its nonzero couplings and exchange integrals are the diagonal ones, C_aa and g_aa.

The integrals over the second electron follow from two radial functions. One is the Coulomb potential J = erf(√(2α) r)/r. The other is the convolution of φ² with the correlation factor,

U(r) = −exp(β²) [Z(r) − Z(−r)]/(2γr),
Z(r) = (r + γ/(4α)) exp(γr) erfc(β + √(2α) r),   (17)

where β = γ/√(8α). Each product aφ is a derivative of φ², namely aφ = Y_a L_a φ², with the radial operators

L_p = −[1/(2√(3α))] d/dr,
L_s = −[1/(4α√6)] [d²/dr² + (2/r) d/dr].

On a spherical function, Y_p L_p is a constant times a Cartesian derivative and L_s is a constant times the Laplacian. Both commute with convolution, so

Ka = φ Y_a L_a J,   w_a = φ Y_a L_a U.

The virtual orbitals are harmonic oscillator functions, for which −½∇²a = (N_a α − 2α²r²)a, with N_p = 5 and N_s = 7. The multipole expansion of the nuclear attraction, averaged over angles with the weight Y_a², gives

v_a = −2/r_> − 2κ_a (r_<)²/(r_>)³.

Here r_< and r_> are the smaller and the larger of r and R/2. The coefficient κ_a is the average of the second Legendre polynomial about the bond axis: 0 for s, 2/5 for pσ and −1/5 for pπ. Higher multipoles average to zero. The part of Fa with the angular factor Y_a is then φ H_a Y_a, where

H_a = (N_a α − 2α²r² + v_a + 2J) A_a − L_a J.

Both a and w_a have this angular factor, so this part determines the matrix elements we need. Write av[h] = 4π ∫ r²φ²h dr, from zero to infinity, for the average of a radial function h. Then

ε = av[3α − 2α²r² + v_s + J],
ε_a = av[A_a H_a],
g_aa = av[A_a L_a J],
f_aa = av[A_a L_a U],
C_aa = 2 av[(H_a − ε_a A_a) L_a U].   (18)

The last line is (9) for b = a. The exchange integrals have the closed forms g_ss = ¼√(α/π) and g_pp = ⅓√(α/π).

For comparison with δV we also need V. In the state φφ the separation of the electrons has the distribution (α/π)^(3/2) exp(−αr₁₂²). Writing Q = 1 − O₁ − O₂ + O₁O₂ − P₁P₂ and taking the terms in that order gives

V = 4π(α/π)^(3/2) ∫ r f(r) exp(−αr²) dr − 2 av[JU] + av[J] av[U] − Σ_a g_aa f_aa,   (19)

where the first integral again runs from zero to infinity.

The size of the correction

The quadratures (18) give ε = −0.508 hartree for the occupied orbital. For the virtual orbitals the results, in hartree, are

s:   ε_a = 0.827,   D_aa = 2.67,   g_aa = 0.0816,   C_aa = −0.0103
pσ:   ε_a = 0.468,   D_aa = 1.95,   g_aa = 0.109,   C_aa = −0.00443
pπ (each):   ε_a = 0.660,   D_aa = 2.34,   g_aa = 0.109,   C_aa = −0.0131

In electronvolts, the conventional correlation energy (8) of the model is E_c = −0.508 eV, and (19) gives V = −0.734 eV.

All the couplings are negative and all the g_aa are positive. By (10), the geminal at t = ½ therefore reduces the magnitude of each conventional amplitude, by 6.0 percent for a pπ orbital. By (12), every orbital makes a positive contribution to δV. The s orbital gives 8.59 meV, the pσ orbital gives 6.72 meV, and the two pπ orbitals together give 33.2 meV, which is more than half of the sum. The totals are

δV = 48.5 meV,   δB = −5.36 meV.

The shift δV is opposite in sign to V and amounts to 6.6 percent of its magnitude. With an optimised geminal amplitude, (15) says that the geminal energy loses 13 percent of its magnitude at first order in C.

With the cusp amplitude t = ½, the first correction in (14) is δV itself. The quadratic term is δB/4 = −1.34 meV, less than a tenth of the linear term in magnitude. Together they give

ΔE = 47.2 meV,

or 9.3 percent of the magnitude of E_c. Since ΔE is positive, the EBC energy (8) lies below the smallest value that the functional (4) takes for the trial functions (3) at this t. Discarding C overstates the correlation energy that these functions supply.

The correction depends on the correlation factor through U in (18), whereas ε_a, D_aa and g_aa do not. Repeating the calculation with a second assumed exponent, γ = 2 per bohr, gives ΔE = 13.5 meV at t = ½.

To carry this over to a dissociation energy, subtract the molecular energy at the fixed distance R from the energy of two separated atoms. Each atom has one electron and no pair energy, so the atomic energies contain no C. The calculated dissociation energy therefore changes by −ΔE when the coupling is restored. For the model with γ = 1 per bohr and t = ½, it falls by 47.2 meV, or 380 cm⁻¹.

With best regards